**Pull-in voltage and stable travel of a parallel plate on a spring**

The program tests the result that a plate of area $A$ on a linear spring $K$, driven by a slowly raised voltage across a gap $g$, loses stability at travel $g/3$ and voltage $V_{PI}=\sqrt{8Kg^3/(27\varepsilon_0A)}$, where $\varepsilon_0$ is the vacuum permittivity. It scans the energy for the loss of its minimum and asserts that the voltage and travel found agree with the formulas. The same scan tests the limits for an insulating coat and for charge drive with stray capacitance. Finite differences test the force and the stiffness, and time integration brackets the threshold for a sudden undamped step. For rough micro-relay values the output shows a pull-in voltage of 3.86 V, a travel limit of 66.7 nm and a step threshold of 3.54 V. It also sizes fringing, the Casimir pressure, bending, tether stretching, tilt, thermal motion, the field and tunnelling. The printed fringing value of 0.28 % is for thin plates of equal outline; a thick plate or a wider counter-electrode gives a larger value.

## Verification by program

```python
"""
Pull-in of a voltage-driven parallel plate on a linear spring.
Result under test: the stable travel ends at x = g/3, at the voltage
    V_PI = sqrt(8 K g^3 / (27 eps0 A)).
K spring constant, g gap at zero voltage, A plate area, x travel,
V voltage held by the source, C capacitance, eps0 vacuum permittivity.
Assumed: slow drive, uniform field, rigid plate that only translates.
Internal units are SI; y = x/g and v = V/V_PI are dimensionless.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

eps0 = const.epsilon_0

# Rough round values in the regime of an electrostatic micro-relay
side = 30e-6
thickness = 2e-6
gap = 200e-9
K = 50.0
temperature = 300.0
modulus = 160e9          # rough value for a stiff structural film
coat = 5e-9
kappa = 4.0
work_function = 4.5      # eV, rough value for a metal
rough_strength = 1e8     # V/m, rough strength of a submicron gap
A = side**2
C0 = eps0 * A / gap


def capacitance(x):
    return eps0 * A / (gap - x)


V_PI = np.sqrt(8 * K * gap**3 / (27 * eps0 * A))
d_PI = 2 * gap / 3

# Force: energy at fixed voltage and energy at fixed charge
x0, h = 0.25 * gap, 1e-4 * gap
V0 = 3.0
Q0 = capacitance(x0) * V0
force_V = V0**2 * (capacitance(x0 + h) - capacitance(x0 - h)) / (4 * h)
force_Q = -Q0**2 * (1 / capacitance(x0 + h)
                    - 1 / capacitance(x0 - h)) / (4 * h)
force_formula = eps0 * A * V0**2 / (2 * (gap - x0)**2)
assert abs(force_V / force_formula - 1) < 1e-6
assert abs(force_Q / force_formula - 1) < 1e-6

# Stiffness on the balance curve: second difference of the energy
for y in (0.1, 0.2, 0.3, 0.5):
    x = y * gap
    V2 = 2 * K * x * (gap - x)**2 / (eps0 * A)
    hh = 1e-3 * gap
    U = [K * s**2 / 2 - capacitance(s) * V2 / 2
         for s in (x - hh, x, x + hh)]
    slope = (U[2] - U[0]) / (2 * hh)
    stiffness = (U[2] - 2 * U[1] + U[0]) / hh**2
    assert abs(slope) < 1e-4 * K * gap
    assert abs(stiffness / K - (gap - 3 * x) / (gap - x)) < 1e-4


def scan_limit(load):
    """Largest drive s for which K x^2/2 - s*load(x) still rises
    somewhere in the gap; returns s and the travel at that limit."""
    y = np.linspace(0, 0.99, 20001)
    raw = load(y * gap)
    span = raw[-1] - raw[0]
    shape = (raw - raw[0]) / span
    low, high = 0.0, 1000.0
    for _ in range(60):
        mid = (low + high) / 2
        if np.any(np.diff(y**2 / 2 - mid * shape) > 0):
            low = mid
        else:
            high = mid
    steps = np.diff(y**2 / 2 - low * shape)
    i = int(np.argmax(steps))
    return low * K * gap**2 / span, (y[i] + y[i + 1]) / 2 * gap


s_scan, x_scan = scan_limit(lambda x: capacitance(x) / 2)
V_scan = np.sqrt(s_scan)
assert abs(V_scan / V_PI - 1) < 1e-6
assert abs(x_scan / gap - 1 / 3) < 1e-3

# Insulating coat in series with the air gap
C_coat = kappa * eps0 * A / coat
s_coat, x_coat = scan_limit(
    lambda x: 0.5 / (1 / capacitance(x) + 1 / C_coat))
V_coat = np.sqrt(s_coat)
gap_coat = gap + coat / kappa
assert abs(V_coat / V_PI - (gap_coat / gap)**1.5) < 1e-6
assert abs(x_coat - gap_coat / 3) < 1e-3 * gap

# Charge drive, without and with stray capacitance in parallel
x_charge = {}
for ratio in (0.0, 0.4, 1.0):
    stray = ratio * C0
    x_charge[ratio] = scan_limit(
        lambda x: -0.5 / (capacitance(x) + stray))[1]
assert x_charge[0.0] > 0.98 * gap
assert x_charge[0.4] > 0.98 * gap
assert abs(x_charge[1.0] / gap - 2 / 3) < 1e-3


# Rest positions: energy minimum against roots of the cubic
def energy(y, v):
    """Energy at fixed voltage in units of K g^2."""
    V = v * V_PI
    return y**2 / 2 - capacitance(y * gap) * V**2 / (2 * K * gap**2)


def balance_roots(v):
    return np.sort(np.roots([1, -2, 1, -4 * v**2 / 27]).real)


travel = {}
for v in (0.5, 0.8, 0.9, 0.99):
    best = minimize_scalar(energy, bounds=(0, 1 / 3), args=(v,),
                           method="bounded", options={"xatol": 1e-10})
    travel[v] = best.x
    assert abs(best.x - balance_roots(v)[0]) < 1e-5
small = 1e-6
distance = 1 / 3 - balance_roots(1 - small)[0]
assert abs(distance / np.sqrt(8 * small / 27) - 1) < 2e-3


# Sudden step without damping: integrate the motion
V_step = np.sqrt(K * gap**3 / (4 * eps0 * A))


def snaps(V):
    def motion(t, state):
        pull = eps0 * A * V**2 / (2 * gap**2 * (1 - state[0])**2)
        return [state[1], -state[0] + pull / (K * gap)]

    def closed(t, state):
        return state[0] - 0.9
    closed.terminal = True
    run = solve_ivp(motion, (0, 60), [0, 0], events=closed,
                    rtol=1e-9, atol=1e-11)
    assert run.success
    return len(run.t_events[0]) > 0


assert not snaps(0.998 * V_step)
assert snaps(1.002 * V_step)
assert abs(V_step / V_PI - np.sqrt(27 / 32)) < 1e-12


# Tilt: capacitance of a slightly tilted plate, local parallel field
def tilted(tau):
    return quad(lambda s: 1 / (1 + tau * s), -0.5, 0.5)[0]


ht = 0.01
curvature = (tilted(ht) - 2 * tilted(0) + tilted(-ht)) / ht**2
tilt_electric = (0.5 * V_PI**2 * eps0 * A / d_PI
                 * curvature * (side / d_PI)**2)
tilt_spring = 4 * (K / 4) * (side / 2)**2
tilt_ratio = tilt_electric / tilt_spring
assert abs(tilt_ratio - 1 / 3) < 1e-3


# Fringing: boundary charges on two thin strips, spacing d, width w
def strip_excess(d, w=30.0, n=400):
    """Capacitance per length over eps0, minus the uniform part w/d."""
    edges = -w / 2 * np.cos(np.linspace(0, np.pi, n + 1))
    centre = (edges[1:] + edges[:-1]) / 2

    def log_integral(height):
        def primitive(u):
            value = 0.5 * u * np.log(u**2 + height**2) - u
            if height > 0:
                value = value + height * np.arctan(u / height)
            return value
        return (primitive(centre[:, None] - edges[None, :-1])
                - primitive(centre[:, None] - edges[None, 1:]))
    matrix = -(log_integral(0.0) - log_integral(d)) / (2 * np.pi)
    density = np.linalg.solve(matrix, np.full(n, 0.5))
    return density @ np.diff(edges) - w / d


fringe_slope = (strip_excess(1.05) - strip_excess(0.95)) / 0.1
# Leading term for wide strips; the next order is a few per cent here
assert abs(fringe_slope * np.pi + 1) < 0.10
fringe = 2 * d_PI / (np.pi * side)   # two pairs of edges of a square

# Electrical pressure and ideal-mirror Casimir pressure at pull-in
field = V_PI / d_PI
force_PI = eps0 * A * V_PI**2 / (2 * d_PI**2)
assert abs(force_PI / (K * gap / 3) - 1) < 1e-10
pressure = force_PI / A
mode_integral = quad(lambda u: u**3 / np.expm1(2 * u), 0, 40)[0]
casimir = const.hbar * const.c * mode_integral / (np.pi**2 * d_PI**4)
casimir_formula = np.pi**2 * const.hbar * const.c / (240 * d_PI**4)
assert abs(casimir / casimir_formula - 1) < 1e-6

# Bending of the plate, treated as a strip on two opposite edges that
# are free to rotate; support at the corners alone gives a larger sag
rigidity = modulus * thickness**3 / 12
bend_shape = 2 * quad(lambda s: s * (1 - s) / 2 * s / 2, 0, 0.5)[0]
assert abs(bend_shape - 5 / 384) < 1e-10
bending = bend_shape * pressure * side**4 / rigidity

# Stretching of straight tethers of the same thickness, cubic shape
slope2 = quad(lambda s: (6 * s - 6 * s**2)**2, 0, 1)[0]
bend2 = quad(lambda s: (6 - 12 * s)**2, 0, 1)[0]
stretch_factor = (slope2**2 / 2) / (bend2 / 12)
assert abs(stretch_factor - 0.72) < 1e-8
stretch = stretch_factor * (gap / 3 / thickness)**2

# Thermal motion and barrier against thermal escape
kT = const.k * temperature
thermal_rms = np.sqrt(kT / K)
stable, unstable = balance_roots(0.99)[:2]
barrier = (energy(unstable, 0.99) - energy(stable, 0.99)) * K * gap**2
assert barrier > 0

# Tunnelling exponent through the sloping barrier across the gap
assert V_PI < work_function      # electron must cross the whole gap
phi = work_function * const.e
eV = const.e * V_PI
root_mean = quad(lambda s: np.sqrt(phi - eV * s), 0, 1,
                 epsabs=0, epsrel=1e-10)[0]
prefactor = 2 * np.sqrt(2 * const.m_e) * d_PI / const.hbar
exponent = prefactor * root_mean
exponent_formula = (prefactor * 2 / (3 * eV)
                    * (phi**1.5 - (phi - eV)**1.5))
assert abs(exponent / exponent_formula - 1) < 1e-6

print("INPUTS (rough, micro-relay regime)")
print(f"plate side                  {side*1e6:.0f} um")
print(f"plate and tether thickness  {thickness*1e6:.0f} um")
print(f"plate area                  {A*1e12:.0f} um^2")
print(f"gap g                       {gap*1e9:.0f} nm")
print(f"spring constant K           {K:.0f} N/m")
print(f"temperature                 {temperature:.0f} K")
print(f"film modulus                {modulus/1e9:.0f} GPa")
print(f"coat thickness              {coat*1e9:.0f} nm")
print(f"coat relative permittivity  {kappa:.0f}")
print(f"work function               {work_function:.1f} eV")
print(f"rough gap strength          {rough_strength/1e8:.1f} MV/cm")
print("PULL-IN")
print(f"V_PI from formula           {V_PI:.4f} V")
print(f"V_PI from energy scan       {V_scan:.4f} V")
print(f"travel limit g/3            {gap/3*1e9:.2f} nm")
print(f"travel limit from scan      {x_scan*1e9:.2f} nm")
print(f"gap left at pull-in         {d_PI*1e9:.2f} nm")
print(f"capacitance at zero travel  {C0*1e15:.2f} fF")
print(f"capacitance at pull-in      {capacitance(gap/3)*1e15:.2f} fF")
print(f"force at pull-in            {force_PI*1e6:.3f} uN")
print(f"electrical pressure         {pressure:.0f} Pa")
print("SLOW VOLTAGE RAMP")
for v, y in travel.items():
    print(f"V = {v:.2f} V_PI = {v*V_PI:.3f} V: x = {y*gap*1e9:.2f} nm")
print("OTHER DRIVES")
print(f"step pull-in voltage        {V_step:.4f} V")
print(f"step voltage / V_PI         {V_step/V_PI:.4f}")
print(f"charge drive, Cp = C0, no tilt: limit {x_charge[1.0]*1e9:.1f} nm")
print("NEGLECTED EFFECTS AT PULL-IN")
print(f"fringing, added force       {100*fringe:.2f} %")
print(f"Casimir pressure            {casimir:.2f} Pa")
print(f"Casimir / electrical        {100*casimir/pressure:.2f} %")
print(f"V_PI with coat              {V_coat:.4f} V")
print(f"coat, shift of V_PI         {100*(V_coat/V_PI-1):.2f} %")
print(f"plate bending               {bending*1e9:.2f} nm")
print(f"tether stretch, added force {100*stretch:.2f} %")
print(f"tilt softening / stiffness  {tilt_ratio:.3f}")
print(f"thermal rms travel, V = 0   {thermal_rms*1e9:.4f} nm")
print(f"barrier at 0.99 V_PI        {barrier/kT:.2e} kT")
print(f"field                       {field/1e8:.3f} MV/cm")
print(f"field / rough strength      {field/rough_strength:.2f}")
print(f"tunnelling exponent         {exponent:.0f}")
print("verified")
```

It prints:

```
INPUTS (rough, micro-relay regime)
plate side                  30 um
plate and tether thickness  2 um
plate area                  900 um^2
gap g                       200 nm
spring constant K           50 N/m
temperature                 300 K
film modulus                160 GPa
coat thickness              5 nm
coat relative permittivity  4
work function               4.5 eV
rough gap strength          1.0 MV/cm
PULL-IN
V_PI from formula           3.8565 V
V_PI from energy scan       3.8565 V
travel limit g/3            66.67 nm
travel limit from scan      66.67 nm
gap left at pull-in         133.33 nm
capacitance at zero travel  39.84 fF
capacitance at pull-in      59.77 fF
force at pull-in            3.333 uN
electrical pressure         3704 Pa
SLOW VOLTAGE RAMP
V = 0.50 V_PI = 1.928 V: x = 8.04 nm
V = 0.80 V_PI = 3.085 V: x = 24.68 nm
V = 0.90 V_PI = 3.471 V: x = 35.46 nm
V = 0.99 V_PI = 3.818 V: x = 56.08 nm
OTHER DRIVES
step pull-in voltage        3.5425 V
step voltage / V_PI         0.9186
charge drive, Cp = C0, no tilt: limit 133.3 nm
NEGLECTED EFFECTS AT PULL-IN
fringing, added force       0.28 %
Casimir pressure            4.11 Pa
Casimir / electrical        0.11 %
V_PI with coat              3.8927 V
coat, shift of V_PI         0.94 %
plate bending               0.37 nm
tether stretch, added force 0.08 %
tilt softening / stiffness  0.333
thermal rms travel, V = 0   0.0091 nm
barrier at 0.99 V_PI        2.34e+05 kT
field                       0.289 MV/cm
field / rough strength      0.29
tunnelling exponent         2133
verified
```
